# Washout of pitch splitting in a linear-memory resist

Two consecutive exposures deliver to one resist layer the doses

$$E_1(x)=a_0+a_1\cos kx,\qquad E_2(x)=E_1\!\left(x-\tfrac{P}{2}-d\right),\qquad k=\frac{2\pi}{P}. \tag{1}$$

A resist that adds dose records from them a constant plus one sinusoid at the original pitch $P$, with amplitude

$$A=2a_1\left|\sin\frac{\pi d}{P}\right|. \tag{2}$$

At $d=0$ the amplitude vanishes and the layer is exposed uniformly. No pattern of pitch $P/2$ forms.

### 1. On the symbols and premises

The coordinate $x$ runs across the lines, and all lengths refer to the wafer. Dose is the time integral of the irradiance $J$. The overlay error $d$ is the displacement of the second exposure from its intended position $P/2$, counted positive toward $+x$. Since $E_1$ has period $P$, we take $|d|\le P/2$. Amplitude means half the difference between maximum and minimum, and contrast means amplitude divided by mean.

The premises are these.

1. The grating is infinite and the light field is scalar. The resist is a thin layer in which the dose depends on $x$ alone. Exposure leaves its optical constants unchanged, so the second image is a shifted copy of the first.
2. The vacuum wavelength $\lambda$ and the numerical aperture $\mathrm{NA}$ satisfy $\lambda/(2\,\mathrm{NA})<P<\lambda/\mathrm{NA}$.
3. The exposures do not overlap in time, so their fields do not interfere. Nothing diffuses or reacts in the interval between them.
4. The resist has linear memory: its state at $x$ after both exposures is a function of the summed dose $S(x)=E_1(x)+E_2(x)$.
5. Bake and development follow the second exposure. They act deterministically on continuous concentration fields and have no preferred position along $x$.

### 2. On the single cosine

The form of $E_1$ follows from premises 1 and 2. Let a plane wave of transverse spatial frequency $s$ illuminate a mask of period $P$. The diffracted order $m$ has frequency $s+m/P$, and the lens transmits it if $|s+m/P|\le\mathrm{NA}/\lambda$. With $c_m$ the amplitudes of the transmitted orders, the field and its squared modulus are

$$U(x)=\sum_m c_m\,e^{2\pi i(s+m/P)x},\qquad |U(x)|^2=\sum_{m,n}c_m c_n^*\,e^{i(m-n)kx}.$$

Harmonic $j$ of the image therefore comes from pairs of orders with $m-n=j$. Both members of a pair lie in an interval of width $2\,\mathrm{NA}/\lambda$, so

$$\frac{|j|}{P}\le\frac{2\,\mathrm{NA}}{\lambda}. \tag{3}$$

The lower limit in premise 2 admits $|j|=1$, and the upper limit excludes $|j|\ge2$. Mutually incoherent source points add their irradiances, which introduces no new frequency. The dose is thus a constant plus one sinusoid, which we take to be nonzero. Placing the origin at one of its maxima gives $E_1$ with $a_1>0$. Since a dose cannot be negative, $a_1\le a_0$, and the contrast of one exposure, $M_0=a_1/a_0$, is at most 1.

### 3. On "adds dose"

Premise 4 allows a nonlinear response to the summed dose. To model a chemically amplified resist, let $g$ be the fraction of photoacid generator that remains, and let it decompose by first-order photolysis with a constant $C$:

$$\frac{\partial g}{\partial t}=-C\,J(x,t)\,g,\qquad g=1\ \text{initially}.$$

Dividing by $g$ and integrating over the first exposure gives $g=e^{-CE_1}$. By premise 3 this is the starting value for the second exposure, which multiplies it by $e^{-CE_2}$. If each decomposed molecule yields one acid molecule, the acid concentration in units of the initial generator concentration is

$$h(x)=1-e^{-CE_1}e^{-CE_2}=1-e^{-CS(x)}. \tag{4}$$

The response saturates, yet it depends on the two exposures through their sum. The model therefore has linear memory.

The same holds for any local state variable $u$ that obeys $\partial u/\partial t=J\,F(u)$ from a uniform initial value, with $F$ Lipschitz continuous. Taking the accumulated dose as the independent variable gives $du/dS=F(u)$. The solution is unique and contains no record of how the dose was divided between the exposures.

### 4. On the sum

Because $kP/2=\pi$, a shift by half a pitch reverses the sign of the cosine:

$$E_2(x)=a_0+a_1\cos[k(x-d)-\pi]=a_0-a_1\cos k(x-d).$$

Adding the first exposure gives

$$S(x)=2a_0+a_1\left[\cos kx-\cos k(x-d)\right].$$

Now use $\cos\alpha-\cos\alpha'=-2\sin\frac{\alpha+\alpha'}{2}\sin\frac{\alpha-\alpha'}{2}$ with $\alpha=kx$ and $\alpha'=k(x-d)$. The half sum is $k(x-d/2)$ and the half difference is $kd/2=\pi d/P$. Hence

$$S(x)=2a_0-2a_1\sin\frac{\pi d}{P}\,\sin k\!\left(x-\frac d2\right). \tag{5}$$

The last factor has period $P$ and ranges from $-1$ to $1$, so the amplitude is that of equation (2). The mean has doubled, and the contrast of the sum is

$$M=\frac{A}{2a_0}=M_0\left|\sin\frac{\pi d}{P}\right|. \tag{6}$$

At $d=0$ we have $E_2=2a_0-E_1$, so the second exposure supplies at each point what the first lacks of the constant $2a_0$. At $|d|=P/2$ the two images coincide, and equations (2) and (6) give $A=2a_1$ and $M=M_0$.

### 5. On the absolute value

The modulus in equation (2) discards the sign of $d$, which fixes where the residual grating lies. For $d>0$, equation (5) is largest where $k(x-d/2)=-\pi/2$. For $d<0$ it is largest where $k(x-d/2)=+\pi/2$. Up to multiples of $P$, the maximum is at

$$x_{\mathrm m}=\frac d2-\frac P4\,\operatorname{sgn}d. \tag{7}$$

The peaks of the two separate images alternate along $x$ with gaps $P/2+d$ and $P/2-d$. For $d>0$ the narrower gap runs from $-P/2+d$ to $0$, and equation (7) is its midpoint. For $d<0$ the narrower gap runs from $0$ to $P/2+d$, and equation (7) is again its midpoint. The two intended peaks of each period are thus replaced by one maximum between them, which jumps by $P/2$ as $d$ passes through zero.

For $d\ne0$ it is convenient to measure phase from this maximum:

$$S=2a_0+A\cos\theta,\qquad \theta=k(x-x_{\mathrm m}). \tag{8}$$

### 6. On the missing half-pitch term

To see what the shift does to each harmonic, drop premise 2 for this step and write a general periodic image as $E_1=\sum_j e_j\,e^{ijkx}$. A shift by $P/2+d$ multiplies $e_j$ by $e^{-ijk(P/2+d)}$. The Fourier coefficients of the sum are therefore

$$S_j=e_j\left[1+(-1)^j e^{-2\pi i j d/P}\right].$$

With $|1-e^{-i\varphi}|=2|\sin(\varphi/2)|$ and $|1+e^{-i\varphi}|=2|\cos(\varphi/2)|$, their moduli are

$$|S_j|=2|e_j|\times\begin{cases}|\sin(\pi j d/P)|, & j\ \text{odd},\\[2pt] |\cos(\pi j d/P)|, & j\ \text{even}.\end{cases} \tag{9}$$

At $d=0$ the odd harmonics cancel and the even ones double, so the sum is invariant under a shift by $P/2$. The fundamental of a half-pitch pattern is the harmonic $j=2$, and $S_2$ is proportional to $e_2$. Addition can retain this harmonic if the single image contains it, but cannot create it.

Under premise 2, equation (3) gives $e_j=0$ for all $|j|\ge2$. The one even harmonic left is the constant, and the invariance under a shift by $P/2$ is satisfied by a uniform dose. Further exposures of the same pitch, with any shifts and weights, leave $S_2=0$, because each contributes a multiple of its own vanishing second harmonic.

### 7. On "equal"

Multiply the first exposure by $1+\varepsilon$ and the second by $1-\varepsilon$, with $|\varepsilon|<1$. The mean stays $2a_0$. The amplitude becomes $A_\varepsilon=a_1|(1+\varepsilon)-(1-\varepsilon)e^{-ikd}|$, and the square of the modulus is

$$2(1+\varepsilon^2)-2(1-\varepsilon^2)\cos kd=2(1-\cos kd)+2\varepsilon^2(1+\cos kd).$$

The half-angle formulas then give

$$A_\varepsilon=2a_1\sqrt{\sin^2\frac{\pi d}{P}+\varepsilon^2\cos^2\frac{\pi d}{P}}. \tag{10}$$

The two terms under the root are non-negative, so an overlay error cannot cancel a dose imbalance. Complete washout requires both $d=0$ and $\varepsilon=0$. Either error restores a modulation of pitch $P$.

### 8. On nonlinear chemistry at $d=0$

Let $R(x)$ be the resist profile after all processing. By premise 5, shifting $S$ through any distance shifts $R$ through the same distance. At $d=0$ every shift leaves $S$ unchanged, so every shift leaves $R$ unchanged, and $R$ is constant. This argument covers any nonlinearity of amplification, quenching or dissolution that obeys premise 5.

The saturation in equation (4) shows how the cancellation comes about. Each exposure alone would produce the acid $h_{1,2}=1-e^{-CE_{1,2}}$. At $d=0$ the doses are $a_0\pm a_1\cos kx$, so

$$h_1+h_2=2-2e^{-Ca_0}\cosh(Ca_1\cos kx).$$

The generating function of the modified Bessel functions $I_n$ is

$$e^{\pm z\cos\theta}=I_0(z)+2\sum_{n\ge1}(\pm1)^n I_n(z)\cos n\theta. \tag{11}$$

Averaging over the two signs shows that $h_1+h_2$ contains the half-pitch term $-4e^{-Ca_0}I_2(Ca_1)\cos2kx$. The second exposure, however, acts on the fraction $1-h_1$ of generator that the first has left. The acid actually formed is $h=h_1+(1-h_1)h_2=h_1+h_2-h_1h_2$, where

$$h_1h_2=1-2e^{-Ca_0}\cosh(Ca_1\cos kx)+e^{-2Ca_0}.$$

The hyperbolic cosines cancel in the difference, and with them the half-pitch term. What remains is the uniform value $h=1-e^{-2Ca_0}$.

### 9. On nonlinear chemistry at $d\ne0$

Equation (4) turns the sinusoid (8) into an acid profile that does contain a second harmonic. To count the lines that print, we specify the bake. For a time $\tau$ the acid diffuses with a constant diffusivity $D$ and without loss. It catalyses the removal of protecting groups, whose remaining fraction $p$ starts at 1:

$$\frac{\partial h}{\partial t}=D\frac{\partial^2h}{\partial x^2},\qquad \frac{\partial p}{\partial t}=-\kappa hp.$$

Here $\kappa$ is a positive rate constant. The second equation integrates to $p=e^{-\kappa\tau\bar h}$, where $\bar h$ is the acid concentration averaged over the bake time. Development removes the resist where $p$ is below a fixed threshold, that is, where $\bar h$ exceeds some value $h_{\mathrm t}$. We write $h_{\mathrm t}=1-e^{-CE_{\mathrm t}}$, which defines $E_{\mathrm t}$ as the uniform dose that just clears the layer.

Take a dose $S_0+A\cos\theta$, with $S_0=2a_0$ for the double exposure. Equations (4) and (11) give the harmonics of the acid at the start of the bake. Diffusion multiplies harmonic $n$ by $e^{-n^2k^2Dt}$, whose average over the bake is

$$B_n=\frac{1-e^{-n^2\beta}}{n^2\beta},\qquad \beta=k^2D\tau=\frac{2\pi^2\sigma^2}{P^2},$$

with the diffusion length defined by $\sigma^2=2D\tau$. Therefore

$$\bar h(\theta)=1-e^{-CS_0}I_0(CA)+\sum_{n\ge1}H_n\cos n\theta,\qquad H_n=2(-1)^{n+1}e^{-CS_0}I_n(CA)\,B_n. \tag{12}$$

The series of $I_n(z)$ begins with $(z/2)^n/n!$, and $A$ is of first order in $|d|$. Thus $H_1$ is of first order and $H_2$ of second order in the overlay error.

The term $H_2$ cannot split a line. The profile $h$ is even and $2\pi$-periodic in $\theta$, so its slope $\partial h/\partial\theta$ vanishes at $\theta=0$ and $\theta=\pi$ throughout the bake. Between these points the initial slope is $-CA\,e^{-CS}\sin\theta$, which is negative. The slope obeys the same diffusion equation as $h$, and by the maximum principle it stays negative. Hence $\bar h$ falls strictly from $\theta=0$ to $\theta=\pi$ and crosses $h_{\mathrm t}$ at most once there. For any dose and any overlay error, this resist prints at most one trench in each period $P$.

The maximum principle also keeps $h$ between its initial extremes, which has two consequences. First, the whole layer clears if

$$2a_0-A>E_{\mathrm t}. \tag{13}$$

Second, a single exposure can open a trench only if $E_{\mathrm t}<a_0+a_1$. Since $a_0+a_1\le2a_0$, any exposure strong enough to open a trench by itself clears the whole layer when it is repeated at $d=0$.

### 10. On the premise that has to be given up

By section 8, the doses (1) at $d=0$ leave a uniform resist profile. With the other premises kept, a half-pitch term at $d=0$ therefore requires giving up premise 4. Suppose instead that a response $f$ acts on each exposure before the two are combined, so that the stored quantity is $f(E_1)+f(E_2)$, with $f$ twice differentiable. At $d=0$ it equals $f(a_0+v)+f(a_0-v)$, where $v=a_1\cos kx$. If it is uniform, it equals its value $2f(a_0)$ at $v=0$. Differentiating twice with respect to $v$ at $v=0$ then gives $f''(a_0)=0$. Among memories of this form, washout for all $a_0$ and $a_1$ therefore occurs if and only if $f$ is a linear function plus a constant.

For example, $f(E)=E+\gamma E^2$ gives

$$f(E_1)+f(E_2)=2a_0+\gamma\,(2a_0^2+a_1^2)+\gamma a_1^2\cos2kx,$$

which has pitch $P/2$ and an amplitude proportional to the nonlinearity $\gamma$.

In litho-etch-litho-etch patterning the nonlinear step is development itself. Let each exposure be made in a fresh resist layer, developed, and etched without bias into a common hard mask. Each opens trenches of width

$$w=\frac{P\,\theta_{\mathrm t}}{\pi},\qquad \bar h(\theta_{\mathrm t})=h_{\mathrm t},\quad 0<\theta_{\mathrm t}<\pi, \tag{14}$$

where $\bar h$ is equation (12) with $S_0=a_0$ and with $a_1$ in place of $A$. The hard mask stores the union of the two sets of trenches, with successive centres at $0$, $P/2+d$ and $P$. Provided $w+|d|<P/2$, the trenches stay separate, and the walls between them have the alternating widths

$$L_\pm=\frac P2-w\pm d. \tag{15}$$

At $d=0$ this pattern has pitch $P/2$. An overlay error makes neighbouring walls differ in width by $2|d|$.

### 11. Numerical illustration

Take ArF immersion exposure with $\lambda$ = 193 nm, $\mathrm{NA}$ = 1.35 and $P$ = 80 nm. The limits in premise 2 are 71.5 nm and 143 nm. The pitch lies between them, while the intended pitch of 40 nm lies below the lower one.

Assume a thin binary mask with equal lines and spaces, imaged in focus without aberration. Its amplitudes are $c_m=P^{-1}\int_{-P/4}^{P/4}e^{-imkx}\,dx$, so $c_0=1/2$ and $c_1=1/\pi$. Illumination with $s=-1/(2P)$ places these two orders at the frequencies $\mp1/(2P)$, inside the pupil, and all others outside it. Then $|U|^2=c_0^2+c_1^2+2c_0c_1\cos kx$, and the contrast is $M_0=4\pi/(\pi^2+4)$ = 0.906. A mean dose $a_0$ = 10 mJ/cm² per exposure gives $a_1$ = 9.06 mJ/cm².

The resist is a model with the assumed parameters $C$ = 0.05 cm²/mJ, $\sigma$ = 10 nm and $E_{\mathrm t}$ = 15 mJ/cm², and the results below are those of this model. The bake factors are $B_1$ = 0.860 and $B_2$ = 0.575, and the threshold is $h_{\mathrm t}$ = 0.528.

At $d=0$ the sum $h_1+h_2$ has a half-pitch term of amplitude 0.0633, which the product $h_1h_2$ cancels. The acid is uniform at $h$ = 0.632, above the threshold. For nonzero overlay errors, equations (2), (6) and (12) give:

| $d$ (nm) | $A$ (mJ/cm²) | $M$ | $H_1$, pitch $P$ | $H_2$, pitch $P/2$ |
|---|---|---|---|---|
| 1 | 0.711 | 0.0356 | 0.0113 | −6.69 × 10⁻⁵ |
| 2 | 1.42 | 0.0711 | 0.0225 | −2.67 × 10⁻⁴ |
| 4 | 2.83 | 0.142 | 0.0450 | −0.00106 |

Each doubling of $d$ about doubles $H_1$ and about quadruples $H_2$. Condition (13) holds for $|d|$ below 7.12 nm, so the layer clears completely in all three cases.

Now fix $d$ = 2 nm and reduce both doses by the factor 0.75, which brings the mean summed dose down to $E_{\mathrm t}$. Solving $\bar h=h_{\mathrm t}$ with equation (12), summed through $n=6$, gives one trench of width 39.8 nm in each period of 80 nm. By equation (7) it is centred at $x_{\mathrm m}$ = −19 nm, between the peaks of the two images.

With the same overlay error and the original doses, but with development and etch after each exposure, equation (14) gives $w$ = 21.0 nm. Each period of 80 nm then holds two trenches, separated according to equation (15) by walls of 21.0 nm and 17.0 nm.